# Potential of a sinusoidal surface charge on a dielectric half-space: a program that tests the result

```python
# Result under test: free surface charge sigma0*cos(k*x) on a dielectric
# half-space (z < 0, relative permittivity eps) below vacuum (z > 0) gives
#   phi = phi0*cos(k*x)*exp(-k*|z|),  phi0 = sigma0/(eps0*(1+eps)*k),
# with k = 2*pi/period, so the vacuum decay length is period/(2*pi).
# The tests use period = 1, eps0 = 1, sigma0 = 1; the example uses SI inside.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy import constants as c


def solve_potential(n, depth, height, eps_x, eps_z, charge):
    """Finite-volume potential, periodic in x, grounded at -depth and +height.
    Returns the interior rows and the index of the charged surface row."""
    h = 1.0 / n
    below, above = round(depth * n), round(height * n)
    face = np.where(np.arange(below + above) < below, eps_z, 1.0)
    node = np.arange(1, below + above)
    lateral = np.where(node < below, eps_x, 1.0)
    lateral[below - 1] = 0.5 * (1.0 + eps_x)
    vertical_op = sp.diags([-face[1:-1], face[:-1] + face[1:], -face[1:-1]],
                           [-1, 0, 1])
    ring = sp.lil_matrix(sp.diags([-np.ones(n - 1), 2 * np.ones(n),
                                   -np.ones(n - 1)], [-1, 0, 1]))
    ring[0, n - 1] = ring[n - 1, 0] = -1.0
    matrix = sp.kron(vertical_op, sp.identity(n)) + sp.kron(
        sp.diags(lateral), ring)
    source = np.zeros((len(node), n))
    source[below - 1] = charge * h
    phi = spsolve(sp.csc_matrix(matrix), source.ravel())
    return phi.reshape(len(node), n), below - 1


def cosine_part(row):
    x = np.arange(len(row)) / len(row)
    return 2 * np.mean(row * np.cos(2 * np.pi * x))


# ---- tests of the boundary problem ----
k1 = 2 * np.pi
eps_test = 9.0
exact = 1 / ((1 + eps_test) * k1)
errors = []
for n in (32, 64):
    wave = np.cos(k1 * np.arange(n) / n)
    phi, s = solve_potential(n, 1.5, 1.5, eps_test, eps_test, wave)
    errors.append(abs(cosine_part(phi[s]) / exact - 1))
h = 1 / n
assert errors[1] < 2e-3
assert 3.5 < errors[0] / errors[1] < 4.5  # second-order grid error
rate = np.log(cosine_part(phi[s]) / cosine_part(phi[s + n // 2])) / 0.5
assert abs(rate / k1 - 1) < 2e-3

# vacuum decay does not depend on permittivity, the amplitude does
phi_low, s_low = solve_potential(n, 1.5, 1.5, 2.0, 2.0, wave)
rate_low = np.log(cosine_part(phi_low[s_low])
                  / cosine_part(phi_low[s_low + n // 2])) / 0.5
assert abs(rate_low / k1 - 1) < 2e-3
assert abs(cosine_part(phi_low[s_low]) * 3 * k1 - 1) < 2e-3

# field magnitude just above the surface is the same at every x
field_x = -(np.roll(phi[s], -1) - np.roll(phi[s], 1)) / (2 * h)
field_z = -(-3 * phi[s] + 4 * phi[s + 1] - phi[s + 2]) / (2 * h)
magnitude = np.hypot(field_x, field_z)
assert np.max(np.abs(magnitude / (k1 * exact) - 1)) < 1e-2

# polarization charge from the grid, then Coulomb's law for the total charge
slope_below = (3 * phi[s] - 4 * phi[s - 1] + phi[s - 2]) / (2 * h)
bound = cosine_part(-(eps_test - 1) * slope_below)
assert abs(bound / (-(eps_test - 1) / (eps_test + 1)) - 1) < 1e-2
for z in (0.1, 0.3):
    integral = quad(lambda u: z / (u * u + z * z), 0, np.inf,
                    weight='cos', wvar=k1)[0]
    coulomb_field = (1 + bound) * integral / np.pi
    # one-sided grid slopes limit the accuracy of the total charge
    assert abs(coulomb_field / (k1 * exact * np.exp(-k1 * z)) - 1) < 2e-2

# sharp stripes: only the fundamental is left half a period above
stripes = np.sign(np.round(wave, 12))
phi_st, s_st = solve_potential(n, 1.5, 1.5, eps_test, eps_test, stripes)
fundamental = 4 / np.pi * exact
far = fundamental * np.exp(-k1 * 0.5)
far_deviation = np.max(np.abs(phi_st[s_st + n // 2] - far * wave)) / far
near_deviation = np.max(np.abs(phi_st[s_st] - fundamental * wave)) / fundamental
assert far_deviation < 1e-2 and near_deviation > 5e-2

# thin film on a grounded plane
phi_f, s_f = solve_potential(n, 0.125, 1.5, eps_test, eps_test, wave)
film_exact = 1 / (k1 * (1 + eps_test / np.tanh(k1 * 0.125)))
assert abs(cosine_part(phi_f[s_f]) / film_exact - 1) < 3e-3

# anisotropic dielectric
phi_a, s_a = solve_potential(n, 1.5, 1.5, 4.0, 9.0, wave)
assert abs(cosine_part(phi_a[s_a]) * k1 * (1 + np.sqrt(36.0)) - 1) < 2e-3
rate_in = np.log(cosine_part(phi_a[s_a])
                 / cosine_part(phi_a[s_a - n // 4])) / 0.25
assert abs(rate_in / (k1 * np.sqrt(4 / 9)) - 1) < 3e-3
rate_out = np.log(cosine_part(phi_a[s_a])
                  / cosine_part(phi_a[s_a + n // 4])) / 0.25
assert abs(rate_out / k1 - 1) < 2e-3

# mean charge: two capacitors in parallel, potential linear in height
phi_m, s_m = solve_potential(n, 0.5, 1.5, eps_test, eps_test, np.ones(n))
assert abs(phi_m[s_m].mean() * (eps_test / 0.5 + 1 / 1.5) - 1) < 1e-8
assert abs(phi_m[s_m + 3 * n // 4].mean() / phi_m[s_m].mean() - 0.5) < 1e-8

# ---- worked example: AlN film facing an argon plasma ----
period = 1000e-9
sigma0 = 0.3e-2              # C/m2
thickness = 500e-9
eps_r = 9.0                  # rough
eps_x, eps_z = 8.5, 9.5      # rough
piezo, stiffness = 1.5, 390e9  # C/m2 and Pa, rough
breakdown = 5e8              # V/m, rough
trap_depth, mass_ratio, eps_fast = 1.0, 0.3, 4.5  # eV, rough
attempt_rate, wafer_temp = 1e13, 350.0  # 1/s, K
density, te = 1e17, 3.0      # 1/m3, eV
ion_mass = 39.95 * c.atomic_mass
pressure_mtorr, gas_temp, cross_section = 10.0, 300.0, 1e-19  # m2, rough

k = 2 * np.pi / period
phi0 = sigma0 / (c.epsilon_0 * (1 + eps_r) * k)
field = k * phi0
film_shift = (1 + eps_r) / (1 + eps_r / np.tanh(k * thickness)) - 1
eps_aniso = np.sqrt(eps_x * eps_z)
aniso_shift = (1 + eps_r) / (1 + eps_aniso) - 1
coupling = piezo**2 / (stiffness * c.epsilon_0 * eps_z)
eps_stiff = np.sqrt(eps_x * eps_z * (1 + coupling))
piezo_shift = (1 + eps_aniso) / (1 + eps_stiff) - 1
mean_potential = 0.01 * sigma0 * thickness / (c.epsilon_0 * eps_r)
debye = np.sqrt(c.epsilon_0 * te / (density * c.e))
space_potential = (density * c.e * np.exp(phi0 / te)
                   / (c.epsilon_0 * k**2))
sheath_field = te / debye
equal_height = np.log(field / sheath_field) / k
pressure = pressure_mtorr * 1e-3 * c.torr
free_path = c.k * gas_temp / (pressure * cross_section)

mass = mass_ratio * c.m_e
tunnel = (4 * np.sqrt(2 * mass * c.e) * trap_depth**1.5
          / (3 * c.hbar * field))
width_nm = trap_depth / field * 1e9


def decay_constant_per_nm(x_nm):
    barrier_ev = max(trap_depth - field * 1e-9 * x_nm, 0.0)
    return np.sqrt(2 * mass * c.e * barrier_ev) / c.hbar * 1e-9


# nm units keep the integrand near one, so quad's tolerances are meaningful
tunnel_quad = 2 * quad(decay_constant_per_nm, 0, width_nm)[0]
assert abs(tunnel / tunnel_quad - 1) < 1e-6
lowering = np.sqrt(c.e * field / (np.pi * c.epsilon_0 * eps_fast))
coulomb_nm = c.e / (4 * np.pi * c.epsilon_0 * eps_fast) * 1e9
barrier = minimize_scalar(lambda r: coulomb_nm / r + field * 1e-9 * r,
                          bounds=(0.1, 100), method='bounded')
assert abs(barrier.fun / lowering - 1) < 1e-5
thermal = c.k * wafer_temp / c.e
release_time = np.exp((trap_depth - lowering) / thermal) / attempt_rate
ion_current = 0.61 * c.e * density * np.sqrt(c.e * te / ion_mass)
supply_time = sigma0 / ion_current

print(f"grid amplitude error, 32 per period: {100*errors[0]:.3f} %")
print(f"grid amplitude error, 64 per period: {100*errors[1]:.3f} %")
print(f"grid decay rate / k: {rate/k1:.5f}")
print(f"stripes minus fundamental, surface: {100*near_deviation:.1f} %")
print(f"same, half a period up (mostly grid error): {100*far_deviation:.2f} %")
print(f"period: {period*1e9:.0f} nm")
print(f"charge amplitude: {sigma0*100:.2f} uC/cm2")
print(f"elementary charges: {sigma0/c.e*1e-4:.2e} per cm2")
print(f"relative permittivity (rough): {eps_r:.1f}")
print(f"wave number k: {k*1e-9:.5f} 1/nm")
print(f"decay length 1/k: {1e9/k:.1f} nm")
print(f"potential amplitude phi0: {phi0:.3f} V")
print(f"peak-to-peak surface potential: {2*phi0:.2f} V")
print(f"surface field k*phi0: {field*1e-8:.3f} MV/cm")
for height_nm in (100, 200, 500, 1000):
    value = phi0 * np.exp(-k * height_nm * 1e-9)
    print(f"amplitude at {height_nm} nm: {value:.4f} V")
print(f"height where 1 % remains: {np.log(100)/k*1e9:.0f} nm")
print(f"total/free surface charge: {2/(1+eps_r):.3f}")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"amplitude change, finite film: {100*film_shift:.2f} %")
print(f"eps_x, eps_z (rough): {eps_x:.1f}, {eps_z:.1f}")
print(f"amplitude change, anisotropy: {100*aniso_shift:.2f} %")
print(f"decay rate inside / k: {np.sqrt(eps_x/eps_z):.3f}")
print(f"piezo constant (rough): {piezo*100:.0f} uC/cm2")
print(f"elastic stiffness (rough): {stiffness*1e-9:.0f} GPa")
print(f"piezo stiffening of eps_z: {100*coupling:.1f} %")
print(f"amplitude change, piezo: {100*piezo_shift:.1f} %")
print(f"potential of 1 % mean charge: {mean_potential:.3f} V")
print(f"plasma density (rough): {density*1e-6:.1e} cm^-3")
print(f"electron temperature (rough): {te:.1f} eV")
print(f"Debye length: {debye*1e9:.0f} nm")
print(f"space-charge potential, generous: {space_potential:.1e} V")
print(f"sheath field scale Te/Debye: {sheath_field*1e-8:.2e} MV/cm")
print(f"height where it equals pattern: {equal_height*1e9:.0f} nm")
print(f"AlN breakdown field (rough): {breakdown*1e-8:.1f} MV/cm")
print(f"surface field / breakdown: {field/breakdown:.3f}")
print(f"gas pressure: {pressure_mtorr*1e-3:.3f} Torr")
print(f"gas temperature: {gas_temp:.0f} K")
print(f"collision cross-section (rough): {cross_section*1e4:.0e} cm2")
print(f"electron free path: {free_path*1e9:.1e} nm")
print(f"trap depth (rough): {trap_depth:.1f} eV")
print(f"tunnelling mass (rough): {mass_ratio:.1f} m_e")
print(f"tunnelling exponent: {tunnel:.0f}")
print(f"fast permittivity (rough): {eps_fast:.1f}")
print(f"barrier lowering, trap positive when empty: {lowering:.3f} eV")
print(f"wafer temperature: {wafer_temp:.0f} K")
print(f"attempt rate (rough): {attempt_rate:.0e} 1/s")
print(f"thermal release time, trap positive when empty: {release_time*1e3:.1f} ms")
print(f"ion current density: {ion_current*0.1:.2f} mA/cm2")
print(f"time to supply sigma0: {supply_time*1e3:.3f} ms")
print("checks complete")
```

It prints:

```
grid amplitude error, 32 per period: 0.317 %
grid amplitude error, 64 per period: 0.080 %
grid decay rate / k: 0.99920
stripes minus fundamental, surface: 13.6 %
same, half a period up (mostly grid error): 0.08 %
period: 1000 nm
charge amplitude: 0.30 uC/cm2
elementary charges: 1.87e+12 per cm2
relative permittivity (rough): 9.0
wave number k: 0.00628 1/nm
decay length 1/k: 159.2 nm
potential amplitude phi0: 5.393 V
peak-to-peak surface potential: 10.79 V
surface field k*phi0: 0.339 MV/cm
amplitude at 100 nm: 2.8769 V
amplitude at 200 nm: 1.5348 V
amplitude at 500 nm: 0.2330 V
amplitude at 1000 nm: 0.0101 V
height where 1 % remains: 733 nm
total/free surface charge: 0.200
film thickness: 500 nm
amplitude change, finite film: -0.34 %
eps_x, eps_z (rough): 8.5, 9.5
amplitude change, anisotropy: 0.14 %
decay rate inside / k: 0.946
piezo constant (rough): 150 uC/cm2
elastic stiffness (rough): 390 GPa
piezo stiffening of eps_z: 6.9 %
amplitude change, piezo: -2.9 %
potential of 1 % mean charge: 0.188 V
plasma density (rough): 1.0e+11 cm^-3
electron temperature (rough): 3.0 eV
Debye length: 40717 nm
space-charge potential, generous: 2.8e-04 V
sheath field scale Te/Debye: 7.37e-04 MV/cm
height where it equals pattern: 976 nm
AlN breakdown field (rough): 5.0 MV/cm
surface field / breakdown: 0.068
gas pressure: 0.010 Torr
gas temperature: 300 K
collision cross-section (rough): 1e-15 cm2
electron free path: 3.1e+07 nm
trap depth (rough): 1.0 eV
tunnelling mass (rough): 0.3 m_e
tunnelling exponent: 110
fast permittivity (rough): 4.5
barrier lowering, trap positive when empty: 0.208 eV
wafer temperature: 350 K
attempt rate (rough): 1e+13 1/s
thermal release time, trap positive when empty: 25.2 ms
ion current density: 2.63 mA/cm2
time to supply sigma0: 0.114 ms
checks complete
```
